\section*{Seebeck Coefficient of Spin-Half Small Polarons in a Memory Oxide}

\section{Problem}

In a reduced transition-metal oxide, an extra electron can distort the lattice around one cation and become trapped in its own distortion. The electron and the distortion together form a small polaron, which at high enough temperature moves by thermally activated hops between cations.

Consider electron polarons of spin one half on a lattice of equivalent cation sites. One percent of the sites are occupied, and no site holds two polarons. Apart from spin, an occupied site has one electronic state, and an empty site has one state. The spins are free, and polarons on different sites do not interact. The coherent transfer energy between sites is much smaller than $k_BT$. The polaron fraction $c$ is uniform and does not change with temperature.

\begin{enumerate}
\item Find the chemical potential $\mu(T,c)$ of the polarons.
\item Show that the hopping barrier does not enter the Seebeck coefficient if empty and occupied sites are equally stiff. Derive the Heikes formula.
\item Evaluate the coefficient for $c=0.01$. Find the share due to spin and the voltage produced by a temperature difference of 10 K.
\item Examine the opposite case, in which one percent of the sites are empty.
\item Estimate how far the neglected effects can move the result at 300 K.
\end{enumerate}

For the numbers, take an oxide resembling reduced rutile TiO$_2$, with a cell of $62$ \AA$^3$ containing two cations and a hopping barrier of $0.20$ eV. Both are rough values.

\section{Conventions}

The algebra uses atomic units, so $e=1$ and the electron charge is $-1$; $k_B$ is kept. The chemical potential $\mu$ is measured from the energy of a relaxed polaron on its site. If $\phi$ is the electrostatic energy of an electron, the electrochemical potential is $\bar\mu=\mu+\phi$.

A voltmeter compares electrochemical potentials. For charge $-1$ its reading is $V=-\bar\mu$, up to a constant. The Seebeck coefficient is defined at zero current by
\begin{equation}
S=-\frac{dV}{dT}=\frac{d\bar\mu}{dT}=\frac{d\mu}{dT}+\frac{d\phi}{dT}.
\label{eq:def}
\end{equation}
Both terms are needed: the first follows from counting states, the second from the condition of zero current.

\section{Solution}

\subsection{Chemical potential}

Place $n$ polarons on $N$ sites. The occupied sites can be chosen in $N!/[n!(N-n)!]$ ways, and each polaron has two spin states. Hence
\begin{equation}
W(n)=2^n\frac{N!}{n!\,(N-n)!}.
\end{equation}
Adding one polaron multiplies this number by
\begin{align}
\frac{W(n+1)}{W(n)}
&=2\,\frac{n!}{(n+1)!}\,\frac{(N-n)!}{(N-n-1)!}\nonumber\\
&=\frac{2(N-n)}{n+1}\;\longrightarrow\;\frac{2(1-c)}{c},
\end{align}
where $c=n/N$ and the limit is that of a large crystal. The entropy gained is $k_B$ times the logarithm of this ratio. All arrangements have the same energy, and that energy is the zero of $\mu$. With equal stiffness, the vibrations of a site also have the same free energy whether it is empty or occupied. The free energy of adding a polaron is therefore $-T$ times the entropy gained:
\begin{equation}
\mu=-k_BT\ln\frac{2(1-c)}{c}.
\label{eq:mu}
\end{equation}

The same result follows from one site in contact with a reservoir. Let $x=e^{\mu/k_BT}$. The empty state has weight 1 and the two spin states have weight $x$ each, so
\begin{equation}
c=\frac{2x}{1+2x}
\quad\Rightarrow\quad c=2x(1-c)
\quad\Rightarrow\quad x=\frac{c}{2(1-c)}.
\end{equation}
Taking the logarithm gives Eq.~(\ref{eq:mu}) again.

\subsection{Why the barrier drops out}

Take neighbouring sites $L$ and $R$ at temperatures $T_L$ and $T_R$. Each has a distortion coordinate $q$ with stiffness $K$. An empty site is relaxed at $q=0$, an occupied one at $q=q_0$. With the electron on the left or on the right, the energies are
\begin{align}
E_L&=\phi_L+\tfrac12K(q_L-q_0)^2+\tfrac12Kq_R^2,\\
E_R&=\phi_R+\tfrac12Kq_L^2+\tfrac12K(q_R-q_0)^2.
\end{align}
The lattice is treated as classical and slow. The electron can then transfer when the two energies agree. Expanding the squares, with $\Delta=\phi_R-\phi_L$ and $d=q_R-q_L$, gives
\begin{equation}
E_L-E_R=-\Delta+Kq_0d ,
\end{equation}
so a hop requires $d=\Delta/(Kq_0)$. Without an electrostatic step, the two distortions must be equal.

Assume that between hops each site vibrates in equilibrium at its own temperature. Then $q_L$ and $q_R$ are independent Gaussian variables with variances $k_BT_L/K$ and $k_BT_R/K$. Their difference $d$ is Gaussian with variance $k_B(T_L+T_R)/K$. Its mean is $-q_0$ if the electron is on the left and $+q_0$ if it is on the right. The rates are proportional to the probability densities at the crossing:
\begin{align}
k_\rightarrow&\propto\exp\left[-\frac{K(d+q_0)^2}{2k_B(T_L+T_R)}\right],\\
k_\leftarrow&\propto\exp\left[-\frac{K(d-q_0)^2}{2k_B(T_L+T_R)}\right].
\end{align}
The prefactors are equal, because the transfer amplitude and the Gaussian width are the same in both directions. Since $(d+q_0)^2-(d-q_0)^2=4dq_0$,
\begin{equation}
\frac{k_\rightarrow}{k_\leftarrow}
=\exp\left[-\frac{2Kq_0d}{k_B(T_L+T_R)}\right]
=\exp\left[-\frac{2\Delta}{k_B(T_L+T_R)}\right].
\label{eq:ratio}
\end{equation}

A hop needs an occupied starting site and an empty target. The net particle current is proportional to
\begin{equation}
c_L(1-c_R)k_\rightarrow-c_R(1-c_L)k_\leftarrow .
\end{equation}
Here $c_L=c_R=c$, because the polarons must neutralize a uniform density of fixed donors. Zero current then requires $k_\rightarrow=k_\leftarrow$, and by Eq.~(\ref{eq:ratio}) this means $\Delta=0$. There is no electrostatic step, and $d\phi/dT=0$.

The barrier has not vanished from the rates. For $T_L=T_R=T$ and $d=0$ they contain
\begin{equation}
\exp\left(-\frac{Kq_0^2}{4k_BT}\right),
\end{equation}
so the barrier is $B=Kq_0^2/4$. At the lowest crossing $q_L=q_R=q_0/2$, and each site supplies $Kq_0^2/8$, half of the barrier. After the hop each site gets the same amount back. The barrier energy is borrowed equally from both sides, and none of it is carried along.

Equation~(\ref{eq:def}) now reduces to the derivative of Eq.~(\ref{eq:mu}) at fixed $c$. Restoring $e$,
\begin{equation}
S=-\frac{k_B}{e}\ln\frac{2(1-c)}{c}.
\label{eq:heikes}
\end{equation}
This is the Heikes formula for spin-half electron polarons without double occupancy. For hole polarons with the same counting, the charge and therefore $S$ change sign.

\subsection{Numbers for one percent occupation}

The cation density is $2/(62$ \AA$^3)=3.23\times10^{22}$ cm$^{-3}$, and one percent of it is $3.23\times10^{20}$ polarons per cm$^3$. The formula needs only the fraction:
\begin{equation}
\frac{2(1-c)}{c}=\frac{2\times0.99}{0.01}=198,
\qquad \ln198=5.2883 .
\end{equation}
With $k_B/e=86.173\ \mu$V/K,
\begin{equation}
S=-86.173\times5.2883\ \mu\mathrm{V/K}=-455.7\ \mu\mathrm{V/K}.
\end{equation}
The magnitude is thus about $456\ \mu$V/K.

The logarithm splits into $\ln2+\ln99$. Spin contributes $59.7\ \mu$V/K to the magnitude, and the choice of sites contributes $396.0\ \mu$V/K. Most of the coefficient comes from the many empty sites open to each polaron.

For a difference of 10 K the voltage is $4.56$ mV. By Eq.~(\ref{eq:def}), $V_{\rm hot}-V_{\rm cold}=-S\,\Delta T>0$, so the hot end is positive.

The product $|S|T$ is the heat carried per electron at constant temperature. At 300 K it is $0.137$ eV in this model. It comes from the entropy of adding a polaron and is unrelated to the $0.20$ eV barrier. At 400 K, with $c$ fixed, $S$ is unchanged, while the barrier factor in the hopping rate is larger by
\begin{equation}
\exp\left[\frac{0.20\ \mathrm{eV}}{k_B}\left(\frac1{300\ \mathrm K}-\frac1{400\ \mathrm K}\right)\right]\approx6.9 .
\end{equation}
A thermally activated conductivity together with a temperature-independent Seebeck coefficient is therefore what this model predicts.

\subsection{The nearly filled lattice}

Let $h=1-c$ be the fraction of empty sites. Equation~(\ref{eq:heikes}) becomes
\begin{equation}
S=+\frac{k_B}{e}\ln\frac{1-h}{2h}.
\end{equation}
For $h=0.01$ the argument is $49.5$ and $S=+336\ \mu$V/K. The few empty sites now act as positive carriers. The magnitude is not $456\ \mu$V/K, because creating an empty site removes a free spin. Spin entropy now subtracts $59.7\ \mu$V/K from the spinless $396.0\ \mu$V/K, where before it added the same amount.

Between the two cases $S$ passes through zero when $2(1-c)=c$, that is, at $c=2/3$. There $W$ is largest, and adding a polaron leaves the entropy unchanged. Without spin the zero would lie at $c=1/2$. In the dilute limit the formula becomes $-(k_B/e)\ln(2/c)$. At $c=0.01$ this overstates the magnitude by $0.9\ \mu$V/K.

\section{Size of the neglected effects}

All changes below refer to the magnitude $455.7\ \mu$V/K. Each is found with the other assumptions held fixed, at 300 K.

\paragraph{Double occupancy.} Two electrons on one site would share a distortion, which in the lattice model above lowers their energy by $Kq_0^2=0.80$ eV. Suppose that the repulsion on a site just cancels this gain. The two spin species are then independent, each with filling $c/2$, and the hopping argument applies to each. From $c/2=x/(1+x)$ follows $x=c/(2-c)$, so 198 is replaced by $(2-c)/c=199$. The magnitude rises by $0.43\ \mu$V/K. At this filling, two polarons without a net interaction rarely meet. If the repulsion were only half as large, nearly all of them would bind in pairs at 300 K, and the Heikes formula would not apply.

\paragraph{Polaron fraction.} If $c$ is $0.011$ instead of $0.010$, the magnitude falls by $8.3\ \mu$V/K. A ten percent error in the carrier count therefore causes an error of about two percent in $S$.

\paragraph{A second orbital.} Let a second orbital lie an energy $\delta$ above the first. Assume that a polaron hops equally fast in either and keeps its orbital in each hop. The zero-current condition is unchanged, but the factor 2 in the counting becomes $2Z$ with $Z=1+e^{-\delta/k_BT}$. The magnitude grows by
\begin{equation}
\frac{d}{dT}\left(k_BT\ln Z\right)=-k_B\sum_i p_i\ln p_i ,
\end{equation}
which is the entropy of the orbital populations $p_i$. For $\delta=0$ this is $k_B\ln2$, or $59.7\ \mu$V/K. For $\delta=0.10$ eV the upper population is about two percent, and the change is $8.6\ \mu$V/K. Hops that switch the orbital would each carry about $\delta/2$, far more than the mean orbital energy at this $\delta$. If they are as strongly coupled as the others, the change can be several times larger.

\paragraph{Repulsion between neighbours.} In rutile a cation has ten near cation neighbours. Suppose that a polaron blocks all of them. A new polaron then finds a fraction of about $1-11c$ of the sites open, instead of $1-c$. To first order in $c$ the logarithm falls by $10c=0.10$, and the magnitude by $8.6\ \mu$V/K. A finite repulsion would also let hops carry interaction energy, which this estimate leaves out.

\paragraph{Unequal site energies.} Let the site energies have a Gaussian spread $\sigma=0.025$ eV, close to $k_BT$. In the dilute limit the filling is
\begin{equation}
c\simeq2e^{\mu/k_BT}\left\langle e^{-E/k_BT}\right\rangle
=2e^{\mu/k_BT}e^{\sigma^2/2k_B^2T^2},
\end{equation}
so $-\mu/T$ rises by $\sigma^2/(2k_BT^2)$, or $40.3\ \mu$V/K. Averaging the full one-site occupation over the Gaussian numerically, and solving for $\mu$, gives $39.0\ \mu$V/K. This is not yet the change of $S$, because with unequal sites the hops also carry site energy. A hop between sites $i$ and $j$ carries $(E_i+E_j)/2$. In a well-connected three-dimensional network the current favours low-lying sites, so the carried energy is below the mean site energy. This works against the rise of $-\mu/T$, and the change of $|S|$ can be much smaller. In a long chain every bond carries the same current, the carried energy is the mean site energy, and $|S|$ changes by the full amount; weakly coupled chains come close to this. The effect on $S$ therefore depends on how the sites are connected.

\paragraph{A softer occupied site.} Equal stiffness was essential to the cancellation of the barrier. Let an occupied site have stiffness $K'<K$. At the lowest crossing the distortions are equal, $q_L=q_R=q$, and $q$ minimizes $\frac12K'(q-q_0)^2+\frac12Kq^2$. Setting the derivative to zero gives
\begin{equation}
q=\frac{K'q_0}{K+K'},\qquad q_0-q=\frac{Kq_0}{K+K'} .
\end{equation}
The energies supplied by the occupied and the empty site are
\begin{equation}
\varepsilon_o=\frac{K'K^2q_0^2}{2(K+K')^2},\qquad
\varepsilon_e=\frac{KK'^2q_0^2}{2(K+K')^2}.
\end{equation}
Their sum is the new barrier $B'=KK'q_0^2/[2(K+K')]$, and their difference is
\begin{equation}
D=\varepsilon_o-\varepsilon_e=B'\,\frac{K-K'}{K+K'} .
\end{equation}
The site that the electron leaves supplies $\varepsilon_o$ but gets back only $\varepsilon_e$. Each hop thus carries the energy $D$ forward.

To find the effect on $S$, let $T_R=T_L+dT$. Keeping only the lowest crossing, and adding the factor $e^{-\Delta/k_BT}$ for a small step,
\begin{equation}
\ln\frac{k_\rightarrow}{k_\leftarrow}
=-\frac{D}{k_B}\left(\frac1{T_L}-\frac1{T_R}\right)-\frac{\Delta}{k_BT}
=-\frac{D\,dT}{k_BT^2}-\frac{\Delta}{k_BT}.
\end{equation}
Zero current requires $\Delta=-D\,dT/T$, so $d\phi/dT=-D/T$. The chemical potential changes as well. A classical vibration whose frequency falls from $\omega$ to $\omega'$ changes its free energy by $k_BT\ln(\omega'/\omega)$. Both terms make $S$ more negative, and the magnitude grows by
\begin{equation}
\delta|S|\simeq\frac{D}{eT}+\frac{k_B}{e}\ln\frac{\omega}{\omega'} .
\end{equation}

Take $\omega'/\omega=0.95$, so that $K'/K=0.95^2=0.9025$. The original barrier fixes $Kq_0^2=0.80$ eV. Then $B'=0.1898$ eV and
\begin{equation}
D=0.1898\times\frac{0.0975}{1.9025}\ \mathrm{eV}=0.0097\ \mathrm{eV}.
\end{equation}
The carried energy adds $32.4\ \mu$V/K and the vibrational entropy $4.4\ \mu$V/K, together $36.8\ \mu$V/K. The crossings above the lowest one change this slightly, in a direction that depends on how they are weighted. For weak transfer, each crossing counts with the inverse slope of $E_L-E_R$ there. Integrating the rates numerically with this weight, and solving for the step at zero current, gives $39.0\ \mu$V/K. The thermal spread about the lowest crossing lowers the estimate by $(k_B/2e)(K-K')/(K+K')=2.2\ \mu$V/K, and the slope weight raises it by twice that amount. If all crossings count alike, as for adiabatic hops, only the first correction remains and the result is $34.6\ \mu$V/K.

A frequency change of five percent thus moves $S$ by roughly eight to nine percent, because $D$ is a share of a barrier much larger than $k_BT$. The part $D/(eT)$ falls with temperature, so softening also makes $S$ depend on temperature.

\section{Comparison with a real oxide}

In reduced rutile the extra electrons can sit on titanium ions as Ti$^{3+}$. If each missing oxygen atom releases two electrons, one percent of occupied cations corresponds to $0.25$ percent of the oxygen sites being vacant. This is strong reduction. The cell volume is close to that of rutile, but the barrier is only an illustrative value, and it is not assured that transport there is purely incoherent hopping at room temperature. Vibrational quanta in oxides can also exceed $k_BT$, which makes the classical softening estimate a rough one.

In a resistive memory cell the sites can be far from equivalent. Polarons near positively charged vacancies can have lower energies, and an amorphous film adds a further spread. A spread of $0.025$ eV already moves $-\mu/T$ by $39\ \mu$V/K, and a larger one moves it more. The vacancy density also varies along a conducting filament. If conduction is by hopping throughout and the sites are otherwise equivalent, the thermovoltage is the integral of $-S(c)$ over temperature along the filament, and it depends on the whole profile of $c$. A strongly reduced filament can instead be metallic, and the formula then does not apply.

The figure of $456\ \mu$V/K is thus the value for the ideal counting problem. For a real oxide with one percent of polarons that move by incoherent hopping, the estimates above suggest an uncertainty of several tens of $\mu$V/K, and more if a second orbital is nearly degenerate. Conversely, a polaron fraction inferred from a measured $S$ is sensitive to these effects: at small $c$, a shift of $39\ \mu$V/K changes the inferred $c$ by a factor of $e^{39/86.2}\approx1.6$.
